**Clausius-Mossotti permittivity of a slightly less dense oxide film**

For a uniform, isotropic density deficit $\delta$ at fixed polarisability, the relative permittivity $\varepsilon$ falls by $\delta(\varepsilon-1)(\varepsilon+2)/[3+\delta(\varepsilon-1)]$. With $\varepsilon=20$ and $\delta=0.01$, the output gives 18.69. The program asserts that this formula agrees with a numerical root of the Clausius-Mossotti relation, and that its slope agrees with a finite difference. It also sums the Coulomb fields of point dipoles on a simple cubic lattice and asserts that the resulting permittivities match the formula at both densities, within 0.001. A coated-sphere boundary problem confirms the Maxwell Garnett value of 19.72 for a deficit made of spherical voids that are large compared with the spacing of the units and small compared with the film thickness. Widening the layer spacing alone gives 16.00 along the film normal in the simple cubic model. That large drop is not a general effect of uneven spacing: with $x=(\varepsilon-1)/(\varepsilon+2)$, the simple cubic dipole lattice is unstable above $x\approx0.78$, and here $x=0.864$. Stable face-centred cubic lattices stretched by the same amount give about 17.5 to 18.5, depending on the direction of the stretch. The remaining output includes estimates for a changed polarisability, an interface layer and thermal expansion at fixed polarisability, and it gives the macroscopic and local fields. Its finite-film values also come from the simple cubic model, where surfaces lower the permittivity; in stable face-centred cubic films they raise it.

## Program and output

```python
"""Result under test: in an isotropic film with fixed polarisability per unit,
a fractional density deficit d changes the relative permittivity eps to
    eps - d*(eps-1)*(eps+2) / (3 + d*(eps-1)),
which takes eps = 20 to about 18.7 for d = 0.01.
Symbols: x = (eps-1)/(eps+2) = 4*pi*n*alpha/3, n = units per volume,
alpha = polarisability volume (SI polarisability divided by 4*pi*eps0).
The independent road sums the Coulomb fields of point dipoles in a film.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Inputs: rough typical values for a hafnium dioxide film
eps_dense = 20.0
deficit = 0.01
unit_volume = 0.035          # nm^3 per formula unit
thickness = 10.0             # nm
eps_sio2 = 3.9
interface_thickness = 0.5    # nm
eps_optical = 4.0
linear_expansion = 6e-6      # 1/K
temperature_rise = 100.0     # K
voltage = 1.0                # V
breakdown_field = 5.0        # MV/cm


def cm_ratio(eps):
    return (eps - 1) / (eps + 2)


def cm_permittivity(x):
    return (1 + 2 * x) / (1 - x)


def permittivity_drop(eps, d):
    return d * (eps - 1) * (eps + 2) / (3 + d * (eps - 1))


x_dense = cm_ratio(eps_dense)
x_loose = (1 - deficit) * x_dense
eps_loose = eps_dense - permittivity_drop(eps_dense, deficit)
slope = (eps_dense - 1) * (eps_dense + 2) / 3
eps_linear = eps_dense - deficit * slope
alpha = 3 * unit_volume * x_dense / (4 * np.pi)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9

# Closed form against a numerical root; slope against a finite difference
root = brentq(lambda e: cm_ratio(e) - x_loose, 1.0, 100.0, xtol=1e-12)
assert abs(root - eps_loose) < 1e-9
h = 1e-5
numeric_slope = (cm_permittivity(x_dense * (1 + h))
                 - cm_permittivity(x_dense * (1 - h))) / (2 * h)
assert abs(numeric_slope / slope - 1) < 1e-6

# Coulomb sums over square planes of unit dipoles along the normal
cutoff = 400
grid = np.arange(-cutoff, cutoff + 1, dtype=float)
rho2 = (grid[:, None]**2 + grid[None, :]**2).ravel()
rho2 = rho2[(rho2 > 0) & (rho2 <= cutoff**2)]


def plane_field(z):
    """Normal field at height z above a site, in units of dipole/spacing^3.
    Sites beyond the cutoff are replaced by a continuous dipole sheet."""
    near = np.sum((2 * z**2 - rho2) / (rho2 + z**2)**2.5)
    own_column = 2 / z**3 if z > 0 else 0.0
    far = -2 * np.pi * cutoff**2 / (cutoff**2 + z**2)**1.5
    return near + own_column + far


def plane_fields(layer_ratio):
    return np.array([plane_field(m * layer_ratio) for m in range(5)])


def lattice_permittivity(fields, a, c):
    """Bulk response to normal D: in-plane spacing a, layer spacing c."""
    total = fields[0] + 2 * np.sum(fields[1:])
    dipole = alpha / (1 - alpha * total / a**3)
    return 1 / (1 - 4 * np.pi * dipole / (a**2 * c))


def film_response(fields, a, layers):
    """Coupled layers of a finite simple cubic film at fixed normal D:
    permittivities from the mean and from the central polarisation."""
    distance = np.abs(np.subtract.outer(np.arange(layers), np.arange(layers)))
    padded = np.append(fields, np.zeros(layers))
    matrix = np.eye(layers) - alpha / a**3 * padded[distance]
    dipoles = np.linalg.solve(matrix, alpha * np.ones(layers))
    polarisation = 4 * np.pi * dipoles / a**3
    return (1 / (1 - polarisation.mean()),
            1 / (1 - polarisation[layers // 2]))


a_dense = unit_volume**(1 / 3)
a_loose = (unit_volume / (1 - deficit))**(1 / 3)
cubic_fields = plane_fields(1.0)
lattice_sum = cubic_fields[0] + 2 * np.sum(cubic_fields[1:])
assert abs(lattice_sum + 8 * np.pi / 3) < 2e-5
eps_lattice_dense = lattice_permittivity(cubic_fields, a_dense, a_dense)
eps_lattice_loose = lattice_permittivity(cubic_fields, a_loose, a_loose)
assert abs(eps_lattice_dense - eps_dense) < 1e-3
assert abs(eps_lattice_loose - eps_loose) < 1e-3
assert abs(eps_lattice_loose - 18.7) < 0.05

layers = int(round(thickness / a_dense))
film_dense, centre_dense = film_response(cubic_fields, a_dense, layers)
film_loose, centre_loose = film_response(cubic_fields, a_loose, layers)
assert abs(centre_dense - eps_dense) < 1e-3
assert abs(centre_loose - eps_loose) < 1e-3
assert film_dense < eps_dense

# Same deficit made only by wider layer spacing along the normal
ratio = 1 / (1 - deficit)
uniaxial_fields = plane_fields(ratio)
k = np.arange(-6, 7)
wave = 2 * np.pi * np.sqrt(k[:, None]**2 + k[None, :]**2)
fourier_field = 2 * np.pi * np.sum(wave * np.exp(-wave * ratio))
assert abs(fourier_field - uniaxial_fields[1]) < 2e-5
eps_uniaxial = lattice_permittivity(uniaxial_fields, a_dense, a_dense * ratio)
assert eps_uniaxial < eps_loose

# Same deficit made by spherical voids in fully dense oxide
void_factor = deficit * (1 - eps_dense) / (1 + 2 * eps_dense)
eps_voids = eps_dense * (1 + 2 * void_factor) / (1 - void_factor)


def coated_sphere_dipole(eps_outside):
    """Dipole disturbance by a void with an oxide shell of outer radius 1."""
    r = deficit**(1 / 3)
    e = eps_dense
    equations = np.array([[r, -r, -1 / r**2, 0],
                          [1, -e, 2 * e / r**3, 0],
                          [0, 1, 1, -1],
                          [0, e, -2 * e, 2 * eps_outside]])
    return np.linalg.solve(equations, [0, 0, -1, -eps_outside])[3]


eps_invisible = brentq(coated_sphere_dipole, 10.0, 25.0, xtol=1e-12)
assert abs(eps_invisible - eps_voids) < 1e-8
assert eps_loose < eps_voids < eps_dense

# Device quantities and remaining neglected effects


def capacitance(eps, t_nm):
    """Capacitance per area in uF/cm^2."""
    return const.epsilon_0 * eps / (t_nm * 1e-9) * 100


c_dense = capacitance(eps_dense, thickness)
c_loose = capacitance(eps_loose, thickness)
c_same_units = capacitance(eps_loose, thickness / (1 - deficit))
c_interface = capacitance(eps_sio2, interface_thickness)
c_stack = 1 / (1 / c_dense + 1 / c_interface)
eot_dense = eps_sio2 * thickness / eps_dense
eot_loose = eps_sio2 * thickness / eps_loose
alpha_cancel = 1 / (1 - deficit) - 1
eps_half_percent = cm_permittivity(x_loose * 1.005)
optical_loose = eps_optical - permittivity_drop(eps_optical, deficit)
thermal_deficit = 1 - (1 + linear_expansion * temperature_rise)**-3
eps_hot = eps_dense - permittivity_drop(eps_dense, thermal_deficit)
field = voltage / (thickness * 1e-7) / 1e6
local_field = (eps_dense + 2) / 3 * field
assert field < breakdown_field

print(f"input permittivity, dense film: {eps_dense:.1f} (no unit)")
print(f"density deficit: {100 * deficit:.1f} %")
print(f"volume per formula unit: {unit_volume:.3f} nm^3")
print(f"film thickness: {thickness:.1f} nm")
print(f"x, dense: {x_dense:.6f} (no unit)")
print(f"x, less dense: {x_loose:.6f} (no unit)")
print(f"polarisability volume: {alpha:.6f} nm^3")
print(f"polarisability volume: {alpha / bohr_nm**3:.2f} bohr^3")
print(f"permittivity, less dense: {eps_loose:.4f} (no unit)")
print(f"permittivity drop: {eps_dense - eps_loose:.4f} (no unit)")
print(f"relative drop: {100 * (1 - eps_loose / eps_dense):.2f} %")
print(f"slope d eps/d ln n: {slope:.3f} (no unit)")
print(f"linear estimate of permittivity: {eps_linear:.4f} (no unit)")
print(f"density rise to formal divergence: {100*(1/x_dense-1):.2f} %")
print(f"lattice sum: {lattice_sum:.6f} (dipole/spacing^3)")
print(f"-8 pi/3: {-8 * np.pi / 3:.6f} (dipole/spacing^3)")
print(f"lattice permittivity, dense: {eps_lattice_dense:.4f} (no unit)")
print(f"lattice permittivity, loose: {eps_lattice_loose:.4f} (no unit)")
print(f"capacitance, dense: {c_dense:.4f} uF/cm^2")
print(f"capacitance, loose, same thickness: {c_loose:.4f} uF/cm^2")
print(f"capacitance, loose, same units/area: {c_same_units:.4f} uF/cm^2")
print(f"permittivity of SiO2 used: {eps_sio2:.1f} (no unit)")
print(f"equivalent oxide thickness, dense: {eot_dense:.4f} nm")
print(f"equivalent oxide thickness, loose: {eot_loose:.4f} nm")
print(f"permittivity, 1% deficit as voids: {eps_voids:.4f} (no unit)")
print(f"normal permittivity, uniaxial: {eps_uniaxial:.4f} (no unit)")
print(f"polarisability rise cancelling drop: {100*alpha_cancel:.3f} %")
print(f"permittivity if alpha rises 0.5%: {eps_half_percent:.4f} (no unit)")
print(f"optical permittivity, dense: {eps_optical:.2f} (no unit)")
print(f"optical permittivity, loose: {optical_loose:.4f} (no unit)")
print(f"refractive index, dense: {np.sqrt(eps_optical):.4f} (no unit)")
print(f"refractive index, loose: {np.sqrt(optical_loose):.4f} (no unit)")
print(f"layers in model film: {layers} (count)")
print(f"layer spacing, dense: {a_dense:.4f} nm")
print(f"finite-film permittivity, dense: {film_dense:.4f} (no unit)")
print(f"finite-film permittivity, loose: {film_loose:.4f} (no unit)")
print(f"interface layer thickness: {interface_thickness:.1f} nm")
print(f"capacitance, dense with interface: {c_stack:.4f} uF/cm^2")
print(f"linear thermal expansion: {linear_expansion:.1e} 1/K")
print(f"temperature rise: {temperature_rise:.0f} K")
print(f"density loss on heating: {100 * thermal_deficit:.3f} %")
print(f"permittivity after heating: {eps_hot:.4f} (no unit)")
print(f"applied voltage: {voltage:.1f} V")
print(f"macroscopic field: {field:.2f} MV/cm")
print(f"local field: {local_field:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_field:.1f} MV/cm")
print("done: every assertion held")
```

Printed output:

```
input permittivity, dense film: 20.0 (no unit)
density deficit: 1.0 %
volume per formula unit: 0.035 nm^3
film thickness: 10.0 nm
x, dense: 0.863636 (no unit)
x, less dense: 0.855000 (no unit)
polarisability volume: 0.007216 nm^3
polarisability volume: 48.70 bohr^3
permittivity, less dense: 18.6897 (no unit)
permittivity drop: 1.3103 (no unit)
relative drop: 6.55 %
slope d eps/d ln n: 139.333 (no unit)
linear estimate of permittivity: 18.6067 (no unit)
density rise to formal divergence: 15.79 %
lattice sum: -8.377576 (dipole/spacing^3)
-8 pi/3: -8.377580 (dipole/spacing^3)
lattice permittivity, dense: 20.0001 (no unit)
lattice permittivity, loose: 18.6898 (no unit)
capacitance, dense: 1.7708 uF/cm^2
capacitance, loose, same thickness: 1.6548 uF/cm^2
capacitance, loose, same units/area: 1.6383 uF/cm^2
permittivity of SiO2 used: 3.9 (no unit)
equivalent oxide thickness, dense: 1.9500 nm
equivalent oxide thickness, loose: 2.0867 nm
permittivity, 1% deficit as voids: 19.7232 (no unit)
normal permittivity, uniaxial: 16.0038 (no unit)
polarisability rise cancelling drop: 1.010 %
permittivity if alpha rises 0.5%: 19.3182 (no unit)
optical permittivity, dense: 4.00 (no unit)
optical permittivity, loose: 3.9406 (no unit)
refractive index, dense: 2.0000 (no unit)
refractive index, loose: 1.9851 (no unit)
layers in model film: 31 (count)
layer spacing, dense: 0.3271 nm
finite-film permittivity, dense: 19.4227 (no unit)
finite-film permittivity, loose: 18.1881 (no unit)
interface layer thickness: 0.5 nm
capacitance, dense with interface: 1.4094 uF/cm^2
linear thermal expansion: 6.0e-06 1/K
temperature rise: 100 K
density loss on heating: 0.180 %
permittivity after heating: 19.7523 (no unit)
applied voltage: 1.0 V
macroscopic field: 1.00 MV/cm
local field: 7.33 MV/cm
rough breakdown field: 5.0 MV/cm
done: every assertion held
```
